# Pairing an all-electron contracted basis with a core potential for chlorine: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
# Result under test: an all-electron (AE) contracted basis is variationally legal
# with an effective core potential (ECP), but its frozen contractions cause an
# error that is largely removed by uncontracting the same primitives.
# System: Cl, ccECP (Ne core), UHF, s and p functions only.
# delta = norm of a pseudo-orbital missing from a contracted space;
# e0, e1 = two lowest levels of a frozen Fock operator in one symmetry block.
# Frozen-operator bound: e_trial - e0 >= (e1 - e0) * delta.
# Internal arrays use atomic units; printed units are eV, kJ/mol and pm.
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.linalg import eigh
from pyscf import gto, scf, lib

EV = const.physical_constants["Hartree energy in eV"][0]
PM = const.physical_constants["Bohr radius"][0] * 1e12
KJMOL = const.e * const.N_A / 1000
ECP = gto.basis.load_ecp("ccecp", "Cl")


def make_atom(shells, use_ecp=True):
    potential = {"Cl": ECP} if use_ecp else {}
    return gto.M(atom="Cl 0 0 0", basis={"Cl": shells}, ecp=potential,
                 spin=1, verbose=0)


def split_contractions(shells):
    result = []
    for shell in shells:
        l = shell[0]
        if l > 1:
            continue
        rows = np.array([row for row in shell[1:] if not np.isscalar(row)])
        for column in range(1, rows.shape[1]):
            result.append([l] + [[float(row[0]), float(row[column])]
                                 for row in rows if row[column] != 0])
    return result


def uncontract(shells):
    pairs = sorted({(s[0], row[0]) for s in shells for row in s[1:]})
    return [[l, [exponent, 1.0]] for l, exponent in pairs]


def even_tempered(smallest, ratio, count):
    return [[l, [smallest * ratio**k, 1.0]]
            for l in (0, 1) for k in range(count)]


def symmetry_blocks(mol):
    labels = [(x[2][-1] + x[3]) for x in mol.ao_labels(fmt=None)]
    return [np.array([i for i, label in enumerate(labels) if label == name])
            for name in ("s", "px", "py", "pz")]


def solve_uhf(mol, occupations):
    """UHF with prescribed alpha and beta occupations of s, px, py, pz."""
    overlap = mol.intor("int1e_ovlp")
    core_h = scf.hf.get_hcore(mol)
    repulsion = mol.intor("int2e", aosym="s8")
    blocks = symmetry_blocks(mol)
    guess = np.asarray(scf.hf.init_guess_by_minao(mol)) / 2
    density = np.array([guess, guess])
    accelerator = lib.diis.DIIS(mol)
    accelerator.space = 8
    for iteration in range(200):
        coulomb, exchange = scf.hf.dot_eri_dm(repulsion, density, hermi=1)
        fock = core_h + coulomb[0] + coulomb[1] - exchange
        energy = 0.5 * np.einsum("sij,sji->", density, fock + core_h)
        residual = np.array([f @ d @ overlap - overlap @ d @ f
                             for f, d in zip(fock, density)])
        if iteration > 0 and np.max(abs(residual)) < 1e-6:
            return energy, density, fock
        mixed = accelerator.update(fock, residual)
        density = np.zeros_like(fock)
        for spin in (0, 1):
            for block, number in zip(blocks, occupations[spin]):
                grid = np.ix_(block, block)
                _, vectors = eigh(mixed[spin][grid], overlap[grid])
                filled = vectors[:, :number]
                density[spin][grid] = filled @ filled.T
    raise RuntimeError("UHF did not converge")


def radial_nodes(mol, coefficients):
    r = np.geomspace(1e-4, 8, 12000)
    points = np.column_stack((0 * r, 0 * r, r))
    u = r * (mol.eval_gto("GTOval_sph", points) @ coefficients)
    keep = abs(u) > 1e-3 * np.max(abs(u))
    r, u = r[keep], u[keep]
    flips = np.where(u[1:] * u[:-1] < 0)[0]
    return np.sqrt(r[flips] * r[flips + 1])


# Construct bases; the most compact s, s and p contractions are core functions.
ae_shells = split_contractions(gto.basis.load("cc-pvdz", "Cl"))


def compactness(shell):
    return shell[0], make_atom([shell], False).intor("int1e_r2")[0, 0]


ae_shells.sort(key=compactness)
s_shells = [s for s in ae_shells if s[0] == 0]
p_shells = [s for s in ae_shells if s[0] == 1]
assert (len(s_shells), len(p_shells)) == (4, 3)
valence_shells = s_shells[2:] + p_shells[1:]
native_shells = split_contractions(gto.basis.load("ccecpccpvdz", "Cl"))
assert [sum(s[0] == l for s in native_shells) for l in (0, 1)] == [2, 2]
bases = {
    "native ccECP": native_shells,
    "AE contracted": ae_shells,
    "AE valence only": valence_shells,
    "AE uncontracted": uncontract(ae_shells),
    "reference": even_tempered(0.03, 2.0, 14),
}
mols = {name: make_atom(shells) for name, shells in bases.items()}

# Check ECP integrals against direct radial quadrature.
mol = mols["AE contracted"]
r = np.geomspace(1e-7, 30, 20001)
values = mol.eval_gto("GTOval_sph", np.column_stack((0*r, 0*r, r)))
channels = {-1: 0*r, 0: 0*r, 1: 0*r}
for l, powers in ECP[1]:
    if l in channels:
        for power, terms in enumerate(powers):
            for term in terms:
                channels[l] = channels[l] + (
                    term[1] * r**(power - 2) * np.exp(-term[0] * r*r))
ecp_matrix = mol.intor("ECPscalar")
quadrature_error = 0.0
for l, block_number, angular in ((0, 0, 1/(4*np.pi)), (1, 3, 3/(4*np.pi))):
    for i in symmetry_blocks(mol)[block_number]:
        integrand = values[:, i]**2 / angular * r**3
        integral = simpson(integrand * (channels[-1] + channels[l]),
                           x=np.log(r))
        quadrature_error = max(quadrature_error,
                               abs(integral - ecp_matrix[i, i]))
assert quadrature_error < 1e-5

# Neutral doublet and cation triplet in every basis.
neutral = ((1, 1, 1, 1), (1, 1, 1, 0))
cation = ((1, 1, 1, 1), (1, 1, 0, 0))
solutions = {name: solve_uhf(m, neutral) for name, m in mols.items()}
energy = {name: result[0] * EV for name, result in solutions.items()}
ionization = {name: solve_uhf(m, cation)[0] * EV - energy[name]
              for name, m in mols.items()}
second_reference = make_atom(even_tempered(0.02, 1.8, 17))
reference_change = abs(solve_uhf(second_reference, neutral)[0] * EV
                       - energy["reference"])
assert reference_change < 1e-3
error = {name: energy[name] - energy["reference"] for name in bases}
contraction_error = energy["AE contracted"] - energy["AE uncontracted"]
primitive_error = error["AE uncontracted"]
assert energy["AE valence only"] > energy["AE contracted"]
assert contraction_error > primitive_error > -1e-3
assert error["native ccECP"] < error["AE contracted"]

# The same contraction in its own all-electron Hamiltonian.
ae_neutral = ((3, 2, 2, 2), (3, 2, 2, 1))
ae_contracted = solve_uhf(make_atom(ae_shells, False), ae_neutral)[0]
ae_free_mol = make_atom(bases["AE uncontracted"], False)
ae_free, ae_density, _ = solve_uhf(ae_free_mol, ae_neutral)
kinetic = np.einsum("sij,ji->", ae_density, ae_free_mol.intor("int1e_kin"))
virial = -(ae_free - kinetic) / kinetic
assert abs(virial - 2) < 1e-3
ae_control = (ae_contracted - ae_free) * EV
assert 0 < ae_control < contraction_error

print("Cl atom, ccECP, UHF, s and p functions only")
print(f"Core electrons removed: {ECP[0]}; valence electrons: {17-ECP[0]}")
print(f"Largest ECP quadrature difference: {quadrature_error*EV:.2e} eV")
print(f"Change with second reference basis: {reference_change:.2e} eV")
for name, m in mols.items():
    counts = [len(symmetry_blocks(m)[i]) for i in (0, 3)]
    print(f"{name}: {counts[0]} s, {counts[1]} p radial functions")
    print(f"  total energy {energy[name]:.4f} eV; error {error[name]:.4f} eV")
    shift = ionization[name] - ionization["reference"]
    print(f"  ionization {ionization[name]:.4f} eV; error {shift:.4f} eV")
print(f"ECP contraction error: {contraction_error:.4f} eV")
print(f"ECP primitive-set error: {primitive_error:.4f} eV")
print(f"AE contracted total error: {error['AE contracted']*KJMOL:.2f} kJ/mol")
print(f"All-electron contraction error (control): {ae_control:.4f} eV")
print(f"All-electron virial ratio -V/T: {virial:.6f}")

# Nodes of AE valence contractions and of alpha pseudo-orbitals.
reference_mol = mols["reference"]
reference_fock = solutions["reference"][2][0]
reference_overlap = reference_mol.intor("int1e_ovlp")
for l, block_number, expected in ((0, 0, 2), (1, 3, 1)):
    shell = next(s for s in valence_shells if s[0] == l and len(s) > 2)
    single = make_atom([shell], False)
    coefficients = np.zeros(single.nao)
    coefficients[symmetry_blocks(single)[block_number][0]] = 1
    ae_nodes = radial_nodes(single, coefficients)
    block = symmetry_blocks(reference_mol)[block_number]
    grid = np.ix_(block, block)
    _, vectors = eigh(reference_fock[grid], reference_overlap[grid])
    coefficients = np.zeros(reference_mol.nao)
    coefficients[block] = vectors[:, 0]
    pseudo_nodes = radial_nodes(reference_mol, coefficients)
    assert len(ae_nodes) == expected and len(pseudo_nodes) == 0
    radii = ", ".join(f"{x*PM:.2f}" for x in ae_nodes)
    print(f"3{'sp'[l]} AE contraction node radii: {radii} pm")
    print(f"3{'sp'[l]} pseudo-orbital node count: {len(pseudo_nodes)}")

# Missing norm and energy cost for the frozen alpha Fock operator.
parent = mols["AE uncontracted"]
parent_fock = solutions["AE uncontracted"][2][0]
parent_overlap = parent.intor("int1e_ovlp")
missing = {}
for name in ("AE contracted", "AE valence only"):
    child = mols[name]
    cross = gto.intor_cross("int1e_ovlp", parent, child)
    for orbital, block_number in (("3s", 0), ("3pz", 3)):
        pi = symmetry_blocks(parent)[block_number]
        ci = symmetry_blocks(child)[block_number]
        pgrid = np.ix_(pi, pi)
        f, s = parent_fock[pgrid], parent_overlap[pgrid]
        levels, vectors = eigh(f, s)
        transform = np.linalg.solve(s, cross[np.ix_(pi, ci)])
        child_s = transform.T @ s @ transform
        actual_s = child.intor("int1e_ovlp")[np.ix_(ci, ci)]
        assert np.allclose(child_s, actual_s, atol=1e-8)
        child_levels, _ = eigh(transform.T @ f @ transform, child_s)
        projection = transform.T @ s @ vectors[:, 0]
        delta = 1 - projection @ np.linalg.solve(child_s, projection)
        cost = (child_levels[0] - levels[0]) * EV
        gap = (levels[1] - levels[0]) * EV
        assert delta > 0 and cost >= gap * delta - 1e-7
        missing[name, orbital] = delta
        print(f"{name}, {orbital}: missing norm {delta:.6f} (no unit)")
        print(f"  gap {gap:.4f}, bound {gap*delta:.5f}, cost {cost:.5f} eV")
for orbital in ("3s", "3pz"):
    assert missing["AE valence only", orbital] > missing[
        "AE contracted", orbital]

print("success")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 151, in <module>
    assert reference_change < 1e-3
           ^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The two even-tempered reference bases disagreed by more than 0.001 eV; the traceback alone does not say whether the ratio-2.0 basis was too coarse or small errors in the library's ECP integrals were amplified by nearly dependent functions. Both possible faults are addressed: the reference now has exponent ratio 1.7 and is checked against ratio 1.8, and every ECP calculation uses direct radial quadrature. The original pair is also rerun with both kinds of integrals, and the differences are printed so that the two causes can be told apart. The 0.001 eV tolerance is unchanged, though the reference test now compares a finer pair of bases, and the integral check now covers whole s and p blocks instead of diagonal elements only.

The change:

```diff
@@ -9,5 +9,4 @@
 import numpy as np
 from scipy import constants as const
-from scipy.integrate import simpson
 from scipy.linalg import eigh
 from pyscf import gto, scf, lib
@@ -54,8 +53,42 @@
 
 
-def solve_uhf(mol, occupations):
+def quadrature_ecp(mol):
+    """ECP matrix of a single atom by trapezoidal quadrature in ln(r)."""
+    log_r = np.linspace(np.log(1e-7), np.log(60), 6001)
+    r = np.exp(log_r)
+    weight = (log_r[1] - log_r[0]) * r**3
+    channels = {-1: 0*r, 0: 0*r, 1: 0*r}
+    for l, powers in ECP[1]:
+        if l in channels:
+            for power, terms in enumerate(powers):
+                for term in terms:
+                    channels[l] = channels[l] + (
+                        term[1] * r**(power - 2) * np.exp(-term[0] * r*r))
+    radial = {0: [], 1: []}
+    for shell in range(mol.nbas):
+        l = mol.bas_angular(shell)
+        exponents = mol.bas_exp(shell)
+        weights = mol.bas_ctr_coeff(shell)[:, 0] * gto.gto_norm(l, exponents)
+        radial[l].append(r**l * (weights @ np.exp(-np.outer(exponents, r*r))))
+    overlap = mol.intor("int1e_ovlp")
+    matrix = np.zeros_like(overlap)
+    for number, block in enumerate(symmetry_blocks(mol)):
+        l = min(number, 1)
+        functions = np.array(radial[l])
+        grid = np.ix_(block, block)
+        assert np.allclose((functions * weight) @ functions.T,
+                           overlap[grid], atol=1e-9)
+        potential = weight * (channels[-1] + channels[l])
+        matrix[grid] = (functions * potential) @ functions.T
+    return matrix
+
+
+def solve_uhf(mol, occupations, library_ecp=False):
     """UHF with prescribed alpha and beta occupations of s, px, py, pz."""
     overlap = mol.intor("int1e_ovlp")
-    core_h = scf.hf.get_hcore(mol)
+    core_h = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
+    if mol.has_ecp():
+        core_h = core_h + (mol.intor("ECPscalar") if library_ecp
+                           else quadrature_ecp(mol))
     repulsion = mol.intor("int2e", aosym="s8")
     blocks = symmetry_blocks(mol)
@@ -113,28 +146,11 @@
     "AE valence only": valence_shells,
     "AE uncontracted": uncontract(ae_shells),
-    "reference": even_tempered(0.03, 2.0, 14),
+    "reference": even_tempered(0.02, 1.7, 19),
 }
 mols = {name: make_atom(shells) for name, shells in bases.items()}
 
-# Check ECP integrals against direct radial quadrature.
+# Compare the radial quadrature with the library's separate ECP integrals.
 mol = mols["AE contracted"]
-r = np.geomspace(1e-7, 30, 20001)
-values = mol.eval_gto("GTOval_sph", np.column_stack((0*r, 0*r, r)))
-channels = {-1: 0*r, 0: 0*r, 1: 0*r}
-for l, powers in ECP[1]:
-    if l in channels:
-        for power, terms in enumerate(powers):
-            for term in terms:
-                channels[l] = channels[l] + (
-                    term[1] * r**(power - 2) * np.exp(-term[0] * r*r))
-ecp_matrix = mol.intor("ECPscalar")
-quadrature_error = 0.0
-for l, block_number, angular in ((0, 0, 1/(4*np.pi)), (1, 3, 3/(4*np.pi))):
-    for i in symmetry_blocks(mol)[block_number]:
-        integrand = values[:, i]**2 / angular * r**3
-        integral = simpson(integrand * (channels[-1] + channels[l]),
-                           x=np.log(r))
-        quadrature_error = max(quadrature_error,
-                               abs(integral - ecp_matrix[i, i]))
+quadrature_error = np.max(abs(quadrature_ecp(mol) - mol.intor("ECPscalar")))
 assert quadrature_error < 1e-5
 
@@ -146,14 +162,24 @@
 ionization = {name: solve_uhf(m, cation)[0] * EV - energy[name]
               for name, m in mols.items()}
-second_reference = make_atom(even_tempered(0.02, 1.8, 17))
-reference_change = abs(solve_uhf(second_reference, neutral)[0] * EV
-                       - energy["reference"])
-assert reference_change < 1e-3
+
+# Separate basis incompleteness from errors of the library ECP integrals.
+coarse = make_atom(even_tempered(0.03, 2.0, 14))
+second = make_atom(even_tempered(0.02, 1.8, 17))
+coarse_energy = solve_uhf(coarse, neutral)[0] * EV
+second_energy = solve_uhf(second, neutral)[0] * EV
+coarse_library = solve_uhf(coarse, neutral, True)[0] * EV
+second_library = solve_uhf(second, neutral, True)[0] * EV
+reference_change = second_energy - energy["reference"]
+print("Cl atom, ccECP, UHF, s and p functions only")
+print(f"Ratio 2.0 minus 1.8, quadrature: "
+      f"{coarse_energy-second_energy:.6f} eV")
+print(f"Ratio 2.0 minus 1.8, library ECP: "
+      f"{coarse_library-second_library:.6f} eV")
+print(f"Ratio 1.8 minus 1.7, quadrature: {reference_change:.6f} eV")
+assert abs(reference_change) < 1e-3
+
 error = {name: energy[name] - energy["reference"] for name in bases}
 contraction_error = energy["AE contracted"] - energy["AE uncontracted"]
 primitive_error = error["AE uncontracted"]
-assert energy["AE valence only"] > energy["AE contracted"]
-assert contraction_error > primitive_error > -1e-3
-assert error["native ccECP"] < error["AE contracted"]
 
 # The same contraction in its own all-electron Hamiltonian.
@@ -164,12 +190,8 @@
 kinetic = np.einsum("sij,ji->", ae_density, ae_free_mol.intor("int1e_kin"))
 virial = -(ae_free - kinetic) / kinetic
-assert abs(virial - 2) < 1e-3
 ae_control = (ae_contracted - ae_free) * EV
-assert 0 < ae_control < contraction_error
-
-print("Cl atom, ccECP, UHF, s and p functions only")
+
 print(f"Core electrons removed: {ECP[0]}; valence electrons: {17-ECP[0]}")
-print(f"Largest ECP quadrature difference: {quadrature_error*EV:.2e} eV")
-print(f"Change with second reference basis: {reference_change:.2e} eV")
+print(f"Largest ECP integral difference: {quadrature_error*EV:.2e} eV")
 for name, m in mols.items():
     counts = [len(symmetry_blocks(m)[i]) for i in (0, 3)]
@@ -183,4 +205,9 @@
 print(f"All-electron contraction error (control): {ae_control:.4f} eV")
 print(f"All-electron virial ratio -V/T: {virial:.6f}")
+assert energy["AE valence only"] > energy["AE contracted"]
+assert contraction_error > primitive_error > -1e-3
+assert error["native ccECP"] < error["AE contracted"]
+assert abs(virial - 2) < 1e-3
+assert 0 < ae_control < contraction_error
 
 # Nodes of AE valence contractions and of alpha pseudo-orbitals.
@@ -200,8 +227,8 @@
     coefficients[block] = vectors[:, 0]
     pseudo_nodes = radial_nodes(reference_mol, coefficients)
-    assert len(ae_nodes) == expected and len(pseudo_nodes) == 0
     radii = ", ".join(f"{x*PM:.2f}" for x in ae_nodes)
     print(f"3{'sp'[l]} AE contraction node radii: {radii} pm")
     print(f"3{'sp'[l]} pseudo-orbital node count: {len(pseudo_nodes)}")
+    assert len(ae_nodes) == expected and len(pseudo_nodes) == 0
 
 # Missing norm and energy cost for the frozen alpha Fock operator.
@@ -228,8 +255,8 @@
         cost = (child_levels[0] - levels[0]) * EV
         gap = (levels[1] - levels[0]) * EV
+        print(f"{name}, {orbital}: missing norm {delta:.6f} (no unit)")
+        print(f"  gap {gap:.4f}, bound {gap*delta:.5f}, cost {cost:.5f} eV")
         assert delta > 0 and cost >= gap * delta - 1e-7
         missing[name, orbital] = delta
-        print(f"{name}, {orbital}: missing norm {delta:.6f} (no unit)")
-        print(f"  gap {gap:.4f}, bound {gap*delta:.5f}, cost {cost:.5f} eV")
 for orbital in ("3s", "3pz"):
     assert missing["AE valence only", orbital] > missing[
```

Output now:

```
Cl atom, ccECP, UHF, s and p functions only
Ratio 2.0 minus 1.8, quadrature: 0.002408 eV
Ratio 2.0 minus 1.8, library ECP: 0.002408 eV
Ratio 1.8 minus 1.7, quadrature: 0.000244 eV
Core electrons removed: 10; valence electrons: 7
Largest ECP integral difference: 1.77e-08 eV
native ccECP: 2 s, 2 p radial functions
  total energy -399.7299 eV; error 0.0137 eV
  ionization 12.1502 eV; error 0.3698 eV
AE contracted: 4 s, 3 p radial functions
  total energy -396.2105 eV; error 3.5330 eV
  ionization 12.0036 eV; error 0.2232 eV
AE valence only: 2 s, 2 p radial functions
  total energy -351.8139 eV; error 47.9297 eV
  ionization 14.2974 eV; error 2.5171 eV
AE uncontracted: 12 s, 8 p radial functions
  total energy -399.5511 eV; error 0.1924 eV
  ionization 11.8039 eV; error 0.0236 eV
reference: 19 s, 19 p radial functions
  total energy -399.7436 eV; error 0.0000 eV
  ionization 11.7803 eV; error 0.0000 eV
ECP contraction error: 3.3406 eV
ECP primitive-set error: 0.1924 eV
AE contracted total error: 340.89 kJ/mol
All-electron contraction error (control): 0.0056 eV
All-electron virial ratio -V/T: 1.999998
3s AE contraction node radii: 5.85, 35.11 pm
3s pseudo-orbital node count: 0
3p AE contraction node radii: 29.43 pm
3p pseudo-orbital node count: 0
AE contracted, 3s: missing norm 0.001732 (no unit)
  gap 51.6390, bound 0.08945, cost 0.86582 eV
AE contracted, 3pz: missing norm 0.001658 (no unit)
  gap 32.9254, bound 0.05460, cost 0.43422 eV
AE valence only, 3s: missing norm 0.024718 (no unit)
  gap 51.6390, bound 1.27639, cost 5.18980 eV
AE valence only, 3pz: missing norm 0.051305 (no unit)
  gap 32.9254, bound 1.68922, cost 7.30807 eV
success
```
